# State-Targeted Energy Projection: Minimal Shift and Local Convergence: a program that tests the result

```python
"""
State-targeted energy projection (STEP), plain iteration:
    P -> aufbau projector of F(P) + eta*(1 - P).
Result under test: at a stationary determinant with orbital energies e_i (occupied),
e_a (virtual), aufbau keeps the target iff eta > eta_min = max(e_i - e_a), and the
Jacobian for occupied-virtual displacements kappa is 1 - D^-1 H, where
D = diag(e_a - e_i + eta) and H is the orbital Hessian (E = E* + w kappa.H.kappa).
Hence local contraction iff 0 < H < 2D: a saddle repels for every admissible eta.
Energies are in hartree for He, in units of the hopping t for the two-site model,
and in an arbitrary model unit for the random matrices.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf

rng = np.random.default_rng(7)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------- rotation bound for a shifted, non-stationary Fock matrix ----------
worst_ratio, worst_tangent = 0.0, 0.0
for trial in range(300):
    n, nocc = 7, 3
    M = rng.normal(size=(n, n))
    M = M + M.T
    highest_occ = np.linalg.eigvalsh(M[:nocc, :nocc])[-1]
    lowest_virt = np.linalg.eigvalsh(M[nocc:, nocc:])[0]
    gap = rng.uniform(0.3, 5.0)
    shifted = M.copy()
    shifted[nocc:, nocc:] += (highest_occ - lowest_virt + gap) * np.eye(n - nocc)
    Y = np.linalg.eigh(shifted)[1][:, :nocc]
    tangent = np.linalg.norm(Y[nocc:] @ np.linalg.inv(Y[:nocc]), 2)
    assert tangent < 1
    bound = 2 * np.linalg.norm(M[nocc:, :nocc], 2) / gap
    worst_ratio = max(worst_ratio, 2 * tangent / (1 - tangent**2) / bound)
    worst_tangent = max(worst_tangent, tangent)
assert worst_ratio <= 1 + 1e-8
print(f"rotation bound: largest tan(2 theta)/bound = {worst_ratio:.4f}")
print(f"rotation bound: largest tan(theta) = {worst_tangent:.4f}")

# ---------- random many-electron model with a prescribed non-aufbau target ----------
n, nocc = 6, 3
nvir = n - nocc
factors = rng.normal(size=(4, n, n)) * 0.3
factors = (factors + factors.transpose(0, 2, 1)) / 2
W = np.einsum('Lpq,Lrs->pqrs', factors, factors)


def mean_field(P):
    return np.einsum('pqrs,rs->pq', W, P) - np.einsum('prqs,rs->pq', W, P)


def graph_projector(kappa):
    Y = np.vstack([np.eye(nocc), kappa.reshape(nvir, nocc)])
    return Y @ np.linalg.solve(Y.T @ Y, Y.T)


target_levels = np.array([-1.0, -0.2, 0.5, -0.6, 0.3, 1.2])
h_model = np.diag(target_levels) - mean_field(graph_projector(np.zeros(nvir * nocc)))


def model_energy(kappa):
    P = graph_projector(kappa)
    return np.sum(h_model * P) + 0.5 * np.sum(P * mean_field(P))


def model_step(kappa, eta):
    P = graph_projector(kappa)
    F = h_model + mean_field(P)
    Y = np.linalg.eigh(F + eta * (np.eye(n) - P))[1][:, :nocc]
    return (Y[nocc:] @ np.linalg.inv(Y[:nocc])).ravel()


size = nvir * nocc
unit = np.eye(size)
d = 1e-3
H_energy = np.zeros((size, size))
for x in range(size):
    for y in range(size):
        p, q = d * unit[x], d * unit[y]
        H_energy[x, y] = (model_energy(p + q) - model_energy(p - q)
                          - model_energy(q - p) + model_energy(-p - q)) / (8 * d * d)
eta_model = target_levels[:nocc].max() - target_levels[nocc:].min() + 0.3
D_model = (target_levels[nocc:, None] - target_levels[None, :nocc]).ravel() + eta_model
d = 2e-5
J_map = np.array([(model_step(d * u, eta_model) - model_step(-d * u, eta_model)) / (2 * d)
                  for u in unit]).T
model_error = np.abs(J_map - (np.eye(size) - H_energy / D_model[:, None])).max()
assert model_error < 2e-4      # limited by second differences of the energy
negative_model = int(np.sum(np.linalg.eigvalsh(H_energy) < 0))
growing_model = int(np.sum(np.linalg.eigvals(J_map).real > 1))
assert negative_model == growing_model
print(f"random model: Jacobian error = {model_error:.1e}")
print(f"random model: negative Hessian modes = {negative_model}, growing modes = {growing_model}")

kappa0 = 0.2 * rng.normal(size=size)
P0 = graph_projector(kappa0)
F0 = h_model + mean_field(P0)
gradient_square = np.linalg.norm((np.eye(n) - P0) @ F0 @ P0)**2
eta_large = 1e4
energy_change = model_energy(model_step(kappa0, eta_large)) - model_energy(kappa0)
descent_ratio = energy_change / (-2 * gradient_square / eta_large)
assert abs(descent_ratio - 1) < 1e-2
print(f"large shift: energy change / steepest-descent value = {descent_ratio:.5f}")


# ---------- two-site closed shell, antibonding target, hopping t = 1 ----------
def two_site_distance(U, eta, overlap_selection=False):
    anti = np.array([1.0, -1.0]) / np.sqrt(2)
    bond = np.array([1.0, 1.0]) / np.sqrt(2)
    v = anti + 1e-3 * bond
    v /= np.linalg.norm(v)
    for _ in range(500):
        F = np.array([[U * v[0]**2, -1.0], [-1.0, U * v[1]**2]])
        vecs = np.linalg.eigh(F + eta * (np.eye(2) - np.outer(v, v)))[1]
        pick = np.argmax(np.abs(v @ vecs)) if overlap_selection else 0
        v = vecs[:, pick]
    return abs(bond @ v)


for U in (1.0, 3.0, 4.0, 6.0):
    outcome = []
    for eta in (2.2, 2.7, 3.2, 4.3, 6.0):
        converged = two_site_distance(U, eta) < 1e-6
        assert converged == (U > 2 and eta > 1 + U / 2)
        outcome.append(f"{eta}:{'yes' if converged else 'no'}")
    overlap_ok = two_site_distance(U, 0.0, True) < 1e-6
    assert overlap_ok == (U < 2)
    print(f"two-site U/t={U}: STEP converges at eta/t " + " ".join(outcome)
          + f"; max overlap: {'yes' if overlap_ok else 'no'}")

# ---------- helium atom, unrestricted Hartree-Fock, one electron per spin ----------
s_exponents = [0.01 * 3.0**k for k in range(10)]
p_exponents = [0.01 * 3.0**k for k in range(6)]
mol = gto.M(atom='He 0 0 0', unit='Bohr', verbose=0,
            basis={'He': [[0, [x, 1.0]] for x in s_exponents]
                   + [[1, [x, 1.0]] for x in p_exponents]})
labels = mol.ao_labels(fmt=None)
s_index = np.array([k for k, lab in enumerate(labels) if lab[2].endswith('s')])
z_index = np.array([k for k, lab in enumerate(labels) if lab[3] == 'z'])
assert len(s_index) == 10 and len(z_index) == 6
sval, svec = np.linalg.eigh(mol.intor('int1e_ovlp'))
X = (svec / np.sqrt(sval)) @ svec.T
core = X @ (mol.intor('int1e_kin') + mol.intor('int1e_nuc')) @ X
V = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), X, X, X, X, optimize=True)
nb = len(core)
VJ = V.reshape(nb * nb, nb * nb)
VK = np.ascontiguousarray(V.transpose(0, 2, 1, 3)).reshape(nb * nb, nb * nb)
ident = np.eye(nb)


def coulomb(P):
    return (VJ @ P.ravel()).reshape(nb, nb)


def exchange(P):
    return (VK @ P.ravel()).reshape(nb, nb)


def focks(a, b):
    Pa, Pb = np.outer(a, a), np.outer(b, b)
    direct = core + coulomb(Pa + Pb)
    return direct - exchange(Pa), direct - exchange(Pb)


def energy(a, b):
    return a @ core @ a + b @ core @ b + b @ coulomb(np.outer(a, a)) @ b


def block_root(M, index, root):
    v = np.zeros(nb)
    v[index] = np.linalg.eigh(M[np.ix_(index, index)])[1][:, root]
    return v


def coupled_orbitals(beta_index, root):
    """Each electron moves in the nucleus plus the charge of the other one."""
    b = block_root(core, beta_index, root)
    for _ in range(100):
        a = block_root(core + coulomb(np.outer(b, b)), s_index, 0)
        b = block_root(core + coulomb(np.outer(a, a)), beta_index, root)
    return a, b


def virtuals(F, v):
    P = np.outer(v, v)
    Q = ident - P
    w, U = np.linalg.eigh(Q @ F @ Q + 1e4 * P)
    return w[:-1], U[:, :-1]


def minimal_shift(a, b):
    return max(v @ F @ v - virtuals(F, v)[0][0] for F, v in zip(focks(a, b), (a, b)))


def step(a, b, eta, overlap_selection=False):
    result = []
    for F, v in zip(focks(a, b), (a, b)):
        vecs = np.linalg.eigh(F + eta * (ident - np.outer(v, v)))[1]
        pick = np.argmax(np.abs(v @ vecs)) if overlap_selection else 0
        result.append(vecs[:, pick])
    return result


def analyse(a, b):
    Fa, Fb = focks(a, b)
    (ea, Ca), (eb, Cb) = virtuals(Fa, a), virtuals(Fb, b)
    residual = max(np.abs(Ca.T @ Fa @ a).max(), np.abs(Cb.T @ Fb @ b).max())
    assert residual < 1e-8
    delta = np.concatenate([ea - a @ Fa @ a, eb - b @ Fb @ b])
    Pa, Pb = np.outer(a, a), np.outer(b, b)
    cross = 2 * Ca.T @ exchange(np.outer(a, b)) @ Cb
    K = np.block([[Ca.T @ (exchange(Pa) - coulomb(Pa)) @ Ca, cross],
                  [cross.T, Cb.T @ (exchange(Pb) - coulomb(Pb)) @ Cb]])
    return Ca, Cb, delta, K


def displacement(a, b, a0, b0, Ca, Cb):
    return np.concatenate([Ca.T @ a / (a0 @ a), Cb.T @ b / (b0 @ b)])


def displaced(kappa, a0, b0, Ca, Cb):
    a, b = a0 + Ca @ kappa[:nb - 1], b0 + Cb @ kappa[nb - 1:]
    return a / np.linalg.norm(a), b / np.linalg.norm(b)


def step_spectrum(H, delta, eta):
    root = np.sqrt(delta + eta)
    return np.linalg.eigvalsh(np.eye(len(delta)) - H / np.outer(root, root))


ground = coupled_orbitals(s_index, 0)
E_ground = energy(*ground)
reference = scf.UHF(mol)
reference.conv_tol = 1e-11
assert abs(reference.kernel() - E_ground) < 1e-7
margin = 0.1
print(f"He basis functions = {nb}, margin = {margin} hartree")
print(f"He 1s1s: E = {E_ground:.6f} hartree")

for name, beta_index, root in (("1s2s", s_index, 1), ("1s2p", z_index, 0)):
    a0, b0 = coupled_orbitals(beta_index, root)
    Ca, Cb, delta, K = analyse(a0, b0)
    H = np.diag(delta) + K
    E0 = energy(a0, b0)
    eta_min = minimal_shift(a0, b0)
    Fb = focks(a0, b0)[1]
    print(f"He {name}: E = {E0:.6f} hartree, above 1s1s by {(E0 - E_ground) * HARTREE_EV:.3f} eV")
    print(f"He {name}: <S^2> = {1 - (a0 @ b0)**2:.4f}")
    print(f"He {name}: down-spin occupied = {b0 @ Fb @ b0:.5f}, "
          f"lowest virtual = {virtuals(Fb, b0)[0][0]:.5f} hartree")
    print(f"He {name}: minimal shift = {eta_min:.5f} hartree = {eta_min * HARTREE_EV:.3f} eV")

    kept = (step(a0, b0, eta_min + 1e-3)[1] @ b0)**2
    lost = (step(a0, b0, eta_min - 1e-3)[1] @ b0)**2
    assert kept > 1 - 1e-6 and lost < 1e-6
    print(f"He {name}: target weight 0.001 hartree above/below minimal shift = {kept:.4f}/{lost:.4f}")

    eta = eta_min + margin
    d = 2e-5
    columns = []
    for u in np.eye(len(delta)):
        plus = displacement(*step(*displaced(d * u, a0, b0, Ca, Cb), eta), a0, b0, Ca, Cb)
        minus = displacement(*step(*displaced(-d * u, a0, b0, Ca, Cb), eta), a0, b0, Ca, Cb)
        columns.append((plus - minus) / (2 * d))
    J_map = np.array(columns).T
    error = np.abs(J_map - (np.eye(len(delta)) - H / (delta + eta)[:, None])).max()
    assert error < 1e-4
    hess = np.linalg.eigvalsh(H)
    negative, zero = int(np.sum(hess < -1e-6)), int(np.sum(np.abs(hess) <= 1e-6))
    growing = int(np.sum(np.linalg.eigvals(J_map).real > 1 + 1e-5))
    assert negative == growing and negative > 0
    assert zero == (2 if name == "1s2p" else 0)
    print(f"He {name}: Jacobian error = {error:.1e}, lowest Hessian value = {hess[0]:.5f} hartree")
    print(f"He {name}: negative/zero Hessian modes = {negative}/{zero}, growing modes = {growing}")
    growth = [step_spectrum(H, delta, eta_min + m)[-1] for m in (0.1, 0.5, 2.0, 10.0)]
    assert min(growth) > 1
    print(f"He {name}: growth factor at margins 0.1, 0.5, 2, 10 hartree = "
          + ", ".join(f"{g:.4f}" for g in growth))

    # escape from the target after a tiny admixture of the lowest down-spin virtual
    noise = 1e-8
    a, b = a0, b0 + noise * Cb[:, 0]
    escape = None
    for k in range(1, 401):
        a, b = step(a, b, max(0.0, minimal_shift(a, b) + margin))
        if escape is None and (b @ b0)**2 < 0.5:
            escape = k
    assert escape is not None and abs(energy(a, b) - E_ground) < 1e-6
    print(f"He {name}: noise {noise:.0e}, target weight below 1/2 after {escape} steps; "
          f"linear estimate {np.log(1 / noise) / np.log(growth[0]):.1f}")
    print(f"He {name}: final energy after escape = {energy(a, b):.6f} hartree")

    if name == "1s2s":
        radius = np.abs(np.linalg.eigvals(-K / delta[:, None])).max()
        a, b = a0, b0 + 1e-2 * Cb[:, 0]
        b = b / np.linalg.norm(b)
        for _ in range(400):
            a, b = step(a, b, 0.0, True)
        distance = np.linalg.norm(displacement(a, b, a0, b0, Ca, Cb))
        assert (distance < 1e-6) == (radius < 1)
        print(f"He 1s2s: max-overlap spectral radius = {radius:.4f}, final distance = {distance:.1e}")
    else:
        keep = np.concatenate([np.sum(Ca[s_index]**2, axis=0) > 0.5,
                               np.sum(Cb[z_index]**2, axis=0) > 0.5])
        H_block = H[np.ix_(keep, keep)]
        block_spec = step_spectrum(H_block, delta[keep], eta)
        second = 0.5 * np.linalg.eigvalsh(K[np.ix_(keep, keep)] - np.diag(delta[keep]))[-1]
        rate = np.abs(block_spec).max()
        assert np.linalg.eigvalsh(H_block)[0] > 0 and rate < 1
        start = np.zeros(len(delta))
        start[np.flatnonzero(keep)] = 0.03
        a, b = displaced(start, a0, b0, Ca, Cb)
        distances = []
        for _ in range(400):
            a, b = step(a, b, max(0.0, minimal_shift(a, b) + margin))
            clean_a, clean_b = np.zeros(nb), np.zeros(nb)
            clean_a[s_index], clean_b[z_index] = a[s_index], b[z_index]
            a, b = clean_a / np.linalg.norm(clean_a), clean_b / np.linalg.norm(clean_b)
            distances.append(np.linalg.norm(displacement(a, b, a0, b0, Ca, Cb)))
        measured = (distances[79] / distances[59])**(1 / 20)
        assert distances[-1] < 1e-7 and abs(measured - rate) < 5e-3
        print(f"He 1s2p in symmetry block: lowest Hessian value = "
              f"{np.linalg.eigvalsh(H_block)[0]:.5f} hartree")
        print(f"He 1s2p in symmetry block: second lower bound on shift = {second:.5f} hartree")
        print(f"He 1s2p in symmetry block: predicted/measured error factor = {rate:.5f}/{measured:.5f}")
        print(f"He 1s2p in symmetry block: distance after 400 steps = {distances[-1]:.1e}")

print("PASS")
```

It prints:

```
rotation bound: largest tan(2 theta)/bound = 0.9462
rotation bound: largest tan(theta) = 0.8752
random model: Jacobian error = 9.9e-06
random model: negative Hessian modes = 3, growing modes = 3
large shift: energy change / steepest-descent value = 0.99984
two-site U/t=1.0: STEP converges at eta/t 2.2:no 2.7:no 3.2:no 4.3:no 6.0:no; max overlap: yes
two-site U/t=3.0: STEP converges at eta/t 2.2:no 2.7:yes 3.2:yes 4.3:yes 6.0:yes; max overlap: no
two-site U/t=4.0: STEP converges at eta/t 2.2:no 2.7:no 3.2:yes 4.3:yes 6.0:yes; max overlap: no
two-site U/t=6.0: STEP converges at eta/t 2.2:no 2.7:no 3.2:no 4.3:yes 6.0:yes; max overlap: no
He basis functions = 28, margin = 0.1 hartree
He 1s1s: E = -2.861282 hartree
He 1s2s: E = -2.152825 hartree, above 1s1s by 19.278 eV
He 1s2s: <S^2> = 0.9878
He 1s2s: down-spin occupied = -0.15323, lowest virtual = -0.58920 hartree
He 1s2s: minimal shift = 0.43596 hartree = 11.863 eV
He 1s2s: target weight 0.001 hartree above/below minimal shift = 1.0000/0.0000
He 1s2s: Jacobian error = 1.5e-07, lowest Hessian value = -0.67624 hartree
He 1s2s: negative/zero Hessian modes = 1/0, growing modes = 1
He 1s2s: growth factor at margins 0.1, 0.5, 2, 10 hartree = 7.7158, 2.3461, 1.3374, 1.0676
He 1s2s: noise 1e-08, target weight below 1/2 after 10 steps; linear estimate 9.0
He 1s2s: final energy after escape = -2.861282 hartree
He 1s2s: max-overlap spectral radius = 0.8484, final distance = 8.0e-14
He 1s2p: E = -2.125805 hartree, above 1s1s by 20.013 eV
He 1s2p: <S^2> = 1.0000
He 1s2p: down-spin occupied = -0.12611, lowest virtual = -0.57869 hartree
He 1s2p: minimal shift = 0.45257 hartree = 12.315 eV
He 1s2p: target weight 0.001 hartree above/below minimal shift = 1.0000/0.0000
He 1s2p: Jacobian error = 1.5e-07, lowest Hessian value = -0.69628 hartree
He 1s2p: negative/zero Hessian modes = 2/2, growing modes = 2
He 1s2p: growth factor at margins 0.1, 0.5, 2, 10 hartree = 7.9476, 2.3905, 1.3479, 1.0696
He 1s2p: noise 1e-08, target weight below 1/2 after 10 steps; linear estimate 8.9
He 1s2p: final energy after escape = -2.861282 hartree
He 1s2p in symmetry block: lowest Hessian value = 0.07117 hartree
He 1s2p in symmetry block: second lower bound on shift = -0.12206 hartree
He 1s2p in symmetry block: predicted/measured error factor = 0.90088/0.90088
He 1s2p in symmetry block: distance after 400 steps = 1.8e-14
PASS
```
